# Depletion potential and capacitance law of a nonlinear strontium titanate contact: a numerical check

```python
"""Depletion layer in n-type SrTiO3 with field-dependent permittivity.

Result under test: if (1/eps0) dD/dE = b/sqrt(a+E^2), donors N are uniform and
the depletion approximation holds, then for band bending V
    phi(x) = -V0*(cosh((W-x)/L)-1),   L = eps0*b/(q*N),  V0 = sqrt(a)*L
    1/C^2  = 2*V/(q*N*eps0*eps(0)) + V^2/(eps0*b)^2,     eps(0) = b/sqrt(a)
x: distance from the metal, W: depletion width, C: capacitance per area,
F: magnitude of the field, D: magnitude of the displacement. SI units inside.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.optimize import brentq, minimize_scalar

q, eps0, kB, hbar, m0 = sc.e, sc.epsilon_0, sc.k, sc.hbar, sc.m_e

# Chosen inputs: rough typical values for lightly Nb-doped SrTiO3
b = 1.4e10
eps_zero = 300.0
N = 1.0e25
V_bi = 1.2
T = 300.0
root_a = b / eps_zero
B = eps0 * b
V_th = kB * T / q
L = B / (q * N)
V0 = root_a * L


def permittivity(F):
    return b / np.sqrt(root_a**2 + F**2)


def inverse_c2(V, donors=N):
    return 2 * V / (q * donors * eps0 * eps_zero) + (V / B)**2


def width(V):
    return L * np.arccosh(1 + V / V0)


def surface_field(V):
    return root_a * np.sinh(width(V) / L)


# Numerical Poisson equation, integrated from the depletion edge to the metal
def solve_depletion(V, donors=N):
    def rhs(s, y):
        return [q * donors / (eps0 * permittivity(y[0])), y[0]]

    def reached(s, y):
        return y[1] - V
    reached.terminal = True
    w_const = np.sqrt(2 * eps0 * eps_zero * V / (q * donors))
    sol = solve_ivp(rhs, (0, 2 * w_const), [0.0, 0.0], method="DOP853",
                    events=reached, rtol=1e-11, atol=[1e-4, 1e-12],
                    max_step=0.02 * w_const, dense_output=True)
    return sol.t_events[0][0], sol.sol


def numeric_inverse_c2(V, donors=N, h=2e-3):
    dW = solve_depletion(V + h, donors)[0] - solve_depletion(V - h, donors)[0]
    return (2 * h / (q * donors * dW))**2


# Test: field, potential and width against the integrated equation
for V in (V_bi, V_bi + 3):
    W_num, profile = solve_depletion(V)
    assert np.isclose(W_num, width(V), rtol=1e-7)
    for part in (0.2, 0.6, 0.95):
        F_num, bend_num = profile(part * W_num)
        assert np.isclose(F_num, root_a * np.sinh(part * W_num / L), rtol=1e-6)
        assert np.isclose(bend_num, V0 * (np.cosh(part * W_num / L) - 1),
                          rtol=1e-6)
    # capacitance as a series of thin slabs, using the numerical field
    slabs = quad(lambda t: W_num / (eps0 * permittivity(profile(t * W_num)[0])),
                 0, 1)[0]
    assert np.isclose(slabs**2, inverse_c2(V), rtol=1e-6)
    # energy integral: q N V against the closed form in the surface field
    F_s = profile(W_num)[0]
    assert np.isclose(q * N * V, B * (np.hypot(root_a, F_s) - root_a), rtol=1e-6)

# Test: differenced charge has linear and quadratic terms only, at two dopings
V_grid = np.linspace(0.6, 4.2, 7)
quadratic_terms = []
for donors in (N, 4 * N):
    y = np.array([numeric_inverse_c2(V, donors) for V in V_grid])
    assert np.allclose(y, inverse_c2(V_grid, donors), rtol=2e-5)
    c3, c2, c1, c0 = np.polyfit(V_grid, y, 3)
    assert abs(c3) * V_grid[-1]**3 < 1e-3 * y[-1]
    assert abs(c0) < 1e-3 * y[-1]
    assert np.isclose(c1, 2 / (q * donors * eps0 * eps_zero), rtol=2e-3)
    quadratic_terms.append(c2)
assert np.allclose(quadratic_terms, 1 / B**2, rtol=2e-3)

# Test: limits of weak and strong nonlinearity
V_small, V_large = 1e-3 * V0, 1e3 * V0
C_const = np.sqrt(q * N * eps0 * eps_zero / (2 * V_small))
assert np.isclose(1 / np.sqrt(numeric_inverse_c2(V_small, h=1e-5)), C_const,
                  rtol=1e-3)


# Capacitance from its definition for any law F(D), with an optional thin layer
def capacitance_from_law(field_of_D, V, D_max, layer=0.0):
    def total(D):
        W = D / (q * N)
        bend = quad(lambda t: W * field_of_D(D * t), 0, 1,
                    epsabs=1e-12, epsrel=1e-11)[0]
        return bend + layer * D / eps0
    D = brentq(lambda d: total(d) - V, 1e-6, D_max, xtol=1e-14)
    h = 1e-4 * D
    return 2 * h / (total(D + h) - total(D - h))


def sinh_law(D):
    return root_a * np.sinh(D / B)


C_large = capacitance_from_law(sinh_law, V_large, 12 * B)
assert np.isclose(C_large, B / V_large, rtol=2e-3)

# Test: reading the permittivity as D/(eps0 E) gives a different, rational law


def secant_law(D):
    return root_a * D / np.sqrt(B**2 - D**2)


for V in (0.5, V_bi, 2.5):
    C_sec = capacitance_from_law(secant_law, V, 0.999 * B)
    rational = (root_a / (q * N))**2 * (1 / (1 - V / V0)**2 - 1)
    assert np.isclose(1 / C_sec**2, rational, rtol=1e-5)
C_secant = capacitance_from_law(secant_law, V_bi, 0.999 * B)
V_limit = quad(lambda t: L * secant_law(B * t), 0, 1)[0]
assert np.isclose(V_limit, V0, rtol=1e-5)

# Test: parameters recovered from simulated reverse-bias data
V_R = np.linspace(0, 3, 7)
data = np.array([numeric_inverse_c2(V_bi + v) for v in V_R])


def recover(curve):
    k2, k1, k0 = np.polyfit(V_R, curve, 2)
    slope = np.sqrt(k1**2 - 4 * k0 * k2)
    return (k1 - slope) / (2 * k2), 2 / (q * eps0 * eps_zero * slope)


V_rec, N_rec = recover(data)
assert np.isclose(V_rec, V_bi, rtol=2e-3) and np.isclose(N_rec, N, rtol=2e-3)
line_slope, line_zero = np.polyfit(V_R, data, 1)
N_line = 2 / (q * eps0 * eps_zero * line_slope)
V_line = line_zero / line_slope
N_apparent = []
for V in (V_bi, V_bi + 3):
    local = (numeric_inverse_c2(V + 0.1) - numeric_inverse_c2(V - 0.1)) / 0.2
    N_apparent.append(2 / (q * eps0 * eps_zero * local))
    assert np.isclose(N_apparent[-1], N / (1 + V / V0), rtol=1e-3)


# Test: Boltzmann electrons at the depletion edge shift V by kT/q
def charge_with_electrons(V):
    start = 1e-6 * V_th
    F0 = start / np.sqrt(eps0 * eps_zero * V_th / (q * N))

    def rhs(bend, y):
        rho = -q * N * np.expm1(-bend / V_th)
        return [rho / (eps0 * permittivity(y[0]) * y[0]), rho / y[0]]
    sol = solve_ivp(rhs, (start, V), [F0, eps0 * eps_zero * F0],
                    method="DOP853", rtol=1e-11, atol=[1e-8, 1e-17])
    return sol.y[1, -1]


for V in (V_bi, V_bi + 3):
    h = 2e-3
    C_tail = (charge_with_electrons(V + h) - charge_with_electrons(V - h)) / (2*h)
    assert np.isclose(1 / C_tail**2, inverse_c2(V - V_th), rtol=2e-5)

# Electron tail with Fermi statistics: three equivalent bands
m_light, m_heavy = 0.7, 6.0
m_dos = (m_light**2 * m_heavy)**(1 / 3) * m0
N_c = 3 * 2 * (m_dos * kB * T / (2 * np.pi * hbar**2))**1.5


def fermi_half(eta):
    # substitution energy = t^2 removes the square-root edge
    return 4 / np.sqrt(np.pi) * quad(
        lambda t: t**2 / (1 + np.exp(t**2 - eta)), 0, 8)[0]


eta_bulk = brentq(lambda e: N_c * fermi_half(e) - N, -10, 10)
tail_shift = V_th * quad(lambda v: N_c * fermi_half(eta_bulk - v) / N, 0, 40)[0]

# Cubic Landau law with the same low-field expansion of the permittivity
alpha = 1 / (eps0 * eps_zero)
beta = alpha**3 / (6 * root_a**2)


def landau_law(D):
    return alpha * D + beta * D**3


F_test = 0.2 * root_a
D_test = brentq(lambda d: landau_law(d) - F_test, 0, B)
assert np.isclose(1 / (eps0 * (alpha + 3 * beta * D_test**2)),
                  permittivity(F_test), rtol=2e-3)

# Thin interfacial layer in series
layer = 0.02e-9
C_layer = np.array([capacitance_from_law(sinh_law, V_bi + v, 3 * B, layer)
                    for v in V_R])
V_layer, N_layer = recover(1 / C_layer**2)

# Warmer sample: Curie-Weiss change of eps(0), b held fixed
T_cw, T_rise = 35.0, 50.0
eps_hot = eps_zero * (T - T_cw) / (T + T_rise - T_cw)
C_hot = (2 * V_bi / (q * N * eps0 * eps_hot) + (V_bi / B)**2)**-0.5


# WKB tunnelling below the barrier top on the cosh profile
def wkb_exponent(depth, V, mass):
    x_turn = width(V) - width(V - depth)
    t = np.linspace(0, 1, 301)
    x = x_turn * (1 - t**2)
    above = V0 * (np.cosh((width(V) - x) / L) - 1) - (V - depth)
    integrand = np.sqrt(np.clip(above, 0, None)) * 2 * x_turn * t
    return 2 * np.sqrt(2 * mass * m0 * q) / hbar * trapezoid(integrand, t)


def tunnel_gain(V, mass):
    depth = np.linspace(0, 0.9, 601)
    weight = [np.exp(d / V_th - wkb_exponent(d, V, mass)) for d in depth]
    return 1 + trapezoid(weight, depth) / V_th


V_top = V_bi + 3
F_top = surface_field(V_top)
triangle = 4 / 3 * np.sqrt(2 * m_light * m0 * q) * 0.05**1.5 / (hbar * F_top)
assert np.isclose(wkb_exponent(0.05, V_top, m_light), triangle, rtol=0.03)
gain_light, gain_heavy = (tunnel_gain(V_top, m) for m in (m_light, m_heavy))

# Image-force lowering by direct minimization over distance in nm
eps_opt = 5.0
image = minimize_scalar(
    lambda x: F_top * x * 1e-9 + q / (16 * np.pi * eps0 * eps_opt * x * 1e-9),
    bounds=(0.05, 20), method="bounded").fun
barrier = V_bi - eta_bulk * V_th
richardson = 4 * np.pi * q * m_light * m0 * kB**2 / sc.h**3
leakage = richardson * T**2 * np.exp(-(barrier - image) / V_th) * gain_light
C_top = inverse_c2(V_top)**-0.5
displacement = 2 * np.pi * 1e5 * C_top * 0.01
F_break = 2e8
V_break = brentq(lambda v: surface_field(v) - F_break, 0.1, 100) - V_bi

# Output
C_zero = inverse_c2(V_bi)**-0.5
print(f"eps(0) = {eps_zero:.0f}, T = {T:.0f} K")
print(f"b = {b/1e8:.1f} MV/cm")
print(f"sqrt(a) = {root_a/1e8:.4f} MV/cm")
print(f"a = {(root_a/1e8)**2:.4f} (MV/cm)^2")
print(f"donor density N = {N/1e6:.2e} cm^-3")
print(f"built-in band bending = {V_bi:.2f} V")
print(f"eps0*b = {B*100:.3f} uC/cm2")
print(f"length L = {L*1e9:.2f} nm")
print(f"voltage V0 = {V0:.3f} V")
print(f"linear coefficient = {2e-4/(q*N*eps0*eps_zero):.5f} cm4/(uF2 V)")
print(f"quadratic coefficient = {1e-4/B**2:.6f} cm4/(uF2 V2)")
for v in (0, 1, 2, 3):
    V = V_bi + v
    y = inverse_c2(V)
    print(f"reverse bias {v} V: V = {V:.1f} V, V/V0 = {V/V0:.4f}")
    print(f"  W = {width(V)*1e9:.2f} nm, F(0) = {surface_field(V)/1e8:.4f} MV/cm,"
          f" eps at metal = {permittivity(surface_field(V)):.1f}")
    print(f"  C = {100/np.sqrt(y):.3f} uF/cm2, 1/C^2 = {y*1e-4:.5f} cm4/uF2")
    print(f"  linear = {2e-4*V/(q*N*eps0*eps_zero):.5f},"
          f" quadratic = {1e-4*(V/B)**2:.5f} cm4/uF2,"
          f" quadratic share = {100*(V/B)**2/y:.1f} %")
for x in (0, 20e-9, 40e-9):
    phi = -V0 * (np.cosh((width(V_bi) - x) / L) - 1)
    print(f"zero bias: phi({x*1e9:.0f} nm) = {phi:.4f} V")
C_fixed = np.sqrt(q * N * eps0 * eps_zero / (2 * V_bi))
print(f"zero bias, constant eps(0): C = {C_fixed*100:.3f} uF/cm2")
print(f"zero bias, D = eps0*eps*E reading: C = {C_secant*100:.3f} uF/cm2")
print(f"that reading: band bending limit = {V_limit:.3f} V")
print(f"apparent N from slope at 0 V = {N_apparent[0]/1e6:.3e} cm^-3")
print(f"apparent N from slope at 3 V = {N_apparent[1]/1e6:.3e} cm^-3")
print(f"straight fit 0-3 V: N = {N_line/1e6:.3e} cm^-3, Vbi = {V_line:.3f} V")
print(f"quadratic fit 0-3 V: N = {N_rec/1e6:.3e} cm^-3, Vbi = {V_rec:.3f} V")
print(f"interface layer thickness/permittivity = {layer*1e9:.3f} nm")
print(f"with layer: C(0 V) = {C_layer[0]*100:.3f} uF/cm2,"
      f" change = {100*(C_layer[0]/C_zero-1):.1f} %")
print(f"with layer: C(3 V) = {C_layer[-1]*100:.3f} uF/cm2,"
      f" change = {100*(C_layer[-1]/C_top-1):.1f} %")
print(f"with layer, quadratic fit: N = {N_layer/1e6:.3e} cm^-3,"
      f" Vbi = {V_layer:.3f} V")
print(f"electron tail: kT/q = {V_th*1e3:.2f} mV,"
      f" Fermi shift = {tail_shift*1e3:.2f} mV")
C_shifted = inverse_c2(V_bi - tail_shift)**-0.5
print(f"tail changes C(0 V) by {100*(C_shifted/C_zero-1):.2f} %")
C_landau = capacitance_from_law(landau_law, V_top, 3 * B)
print(f"cubic Landau law changes C(3 V) by {100*(C_landau/C_top-1):.2f} %")
print(f"{T_rise:.0f} K rise: eps(0) = {eps_hot:.1f},"
      f" C(0 V) changes by {100*(C_hot/C_zero-1):.1f} %")
print(f"tunnelling gain at 3 V: mass {m_light} m0: {gain_light:.1f},"
      f" mass {m_heavy} m0: {gain_heavy:.2f}")
print(f"image-force lowering at 3 V = {image:.3f} eV (eps_opt {eps_opt:.0f})")
print(f"barrier from Fermi level = {barrier:.3f} eV")
print(f"leakage estimate at 3 V = {leakage/1e4:.1e} A/cm2")
print(f"ac current, 100 kHz, 10 mV, at 3 V = {displacement/1e4:.1e} A/cm2")
print(f"reverse bias for F(0) = {F_break/1e8:.1f} MV/cm: {V_break:.2f} V")
print("no test failed")
```

Output:

```
eps(0) = 300, T = 300 K
b = 140.0 MV/cm
sqrt(a) = 0.4667 MV/cm
a = 0.2178 (MV/cm)^2
donor density N = 1.00e+19 cm^-3
built-in band bending = 1.20 V
eps0*b = 12.396 uC/cm2
length L = 77.37 nm
voltage V0 = 3.611 V
linear coefficient = 0.04699 cm4/(uF2 V)
quadratic coefficient = 0.006508 cm4/(uF2 V2)
reverse bias 0 V: V = 1.2 V, V/V0 = 0.3324
  W = 61.45 nm, F(0) = 0.4109 MV/cm, eps at metal = 225.2
  C = 3.899 uF/cm2, 1/C^2 = 0.06577 cm4/uF2
  linear = 0.05639, quadratic = 0.00937 cm4/uF2, quadratic share = 14.2 %
reverse bias 1 V: V = 2.2 V, V/V0 = 0.6093
  W = 81.58 nm, F(0) = 0.5884 MV/cm, eps at metal = 186.4
  C = 2.723 uF/cm2, 1/C^2 = 0.13489 cm4/uF2
  linear = 0.10339, quadratic = 0.03150 cm4/uF2, quadratic share = 23.4 %
reverse bias 2 V: V = 3.2 V, V/V0 = 0.8863
  W = 96.61 nm, F(0) = 0.7464 MV/cm, eps at metal = 159.0
  C = 2.147 uF/cm2, 1/C^2 = 0.21703 cm4/uF2
  linear = 0.15038, quadratic = 0.06664 cm4/uF2, quadratic share = 30.7 %
reverse bias 3 V: V = 4.2 V, V/V0 = 1.1633
  W = 108.82 nm, F(0) = 0.8952 MV/cm, eps at metal = 138.7
  C = 1.790 uF/cm2, 1/C^2 = 0.31218 cm4/uF2
  linear = 0.19738, quadratic = 0.11480 cm4/uF2, quadratic share = 36.8 %
zero bias: phi(0 nm) = -1.2000 V
zero bias: phi(20 nm) = -0.5307 V
zero bias: phi(40 nm) = -0.1397 V
zero bias, constant eps(0): C = 4.211 uF/cm2
zero bias, D = eps0*eps*E reading: C = 3.079 uF/cm2
that reading: band bending limit = 3.611 V
apparent N from slope at 0 V = 7.505e+18 cm^-3
apparent N from slope at 3 V = 4.623e+18 cm^-3
straight fit 0-3 V: N = 5.721e+18 cm^-3, Vbi = 0.702 V
quadratic fit 0-3 V: N = 1.000e+19 cm^-3, Vbi = 1.200 V
interface layer thickness/permittivity = 0.020 nm
with layer: C(0 V) = 3.946 uF/cm2, change = 1.2 %
with layer: C(3 V) = 1.829 uF/cm2, change = 2.2 %
with layer, quadratic fit: N = 1.052e+19 cm^-3, Vbi = 1.230 V
electron tail: kT/q = 25.85 mV, Fermi shift = 26.21 mV
tail changes C(0 V) by 1.27 %
cubic Landau law changes C(3 V) by 1.93 %
50 K rise: eps(0) = 252.4, C(0 V) changes by -7.2 %
tunnelling gain at 3 V: mass 0.7 m0: 66.4, mass 6.0 m0: 4.11
image-force lowering at 3 V = 0.161 eV (eps_opt 5)
barrier from Fermi level = 1.265 eV
leakage estimate at 3 V = 1.4e-10 A/cm2
ac current, 100 kHz, 10 mV, at 3 V = 1.1e-02 A/cm2
reverse bias for F(0) = 2.0 MV/cm: 11.08 V
no test failed
```
